# Perturbation determinant and spectral shift

## 1. Premises and conventions

- $H_0$ and $H=H_0+V$ are Hermitian operators on a space of finite dimension $M$. Their eigenvalues, repeated by multiplicity, are $E_n^0$ and $E_n$. The perturbation $V$ has rank $r$ and may have any strength.
- The resolvents are $G_0(z)=(z-H_0)^{-1}$ and $G(z)=(z-H)^{-1}$.
- The integrated state count per spin is $N(E)=\sum_n\theta(E-E_n)$, with $\theta$ the unit step.
- Electrons are independent and at zero temperature. Each level holds two of them. The band energy $W$ is the sum of the energies of the occupied states.
- The symbol $\delta$ means perturbed minus unperturbed.

## 2. The determinant

For $z$ outside the spectrum of $H_0$, define

$$D(z)=\det\left[1-VG_0(z)\right].$$

Since $1-VG_0=(z-H_0-V)G_0=(z-H)G_0$ and determinants multiply,

$$D(z)=\frac{\det(z-H)}{\det(z-H_0)}=\prod_{n=1}^{M}\frac{z-E_n}{z-E_n^0}.\tag{1}$$

Zeros of $D$ are perturbed levels and poles are unperturbed levels. Levels common to both spectra cancel in pairs.

**Branch.** For $\operatorname{Im}z>0$ every factor $z-E_n$ and $z-E_n^0$ lies in the upper half-plane. Take its argument in $(0,\pi)$ and set

$$\ln D(z)=\sum_n\left[\ln(z-E_n)-\ln(z-E_n^0)\right].\tag{2}$$

This branch is analytic in the upper half-plane and tends to zero as $|z|\to\infty$. These two properties fix it. Its imaginary part is the phase of $D$ followed continuously from infinity, with no reduction modulo $2\pi$.

**Trace formula.** Differentiate (2), and evaluate each trace in the eigenbasis of its own operator:

$$\frac{d\ln D}{dz}=\sum_n\left[\frac1{z-E_n}-\frac1{z-E_n^0}\right]=\operatorname{Tr}\left[G(z)-G_0(z)\right].\tag{3}$$

## 3. The spectral shift

Let $z\to E+i0$, with $E$ real and in neither spectrum. The argument of $z-E_n$ tends to $0$ for $E>E_n$ and to $\pi$ for $E<E_n$:

$$\operatorname{Im}\ln(E-E_n+i0)=\pi\left[1-\theta(E-E_n)\right].$$

Insert this in (2). Both sums have $M$ terms, so the constants cancel:

$$\boxed{\delta N(E)=-\frac1\pi\operatorname{Im}\ln D(E+i0).}\tag{4}$$

A level pushed down through $E$ contributes $+1$, and a level pushed up through $E$ contributes $-1$.

**Bound.** The quadratic forms of $H$ and $H_0$ agree on the kernel of $V$, a subspace of codimension $r$. By the min–max principle their counts differ by at most $r$:

$$|\delta N(E)|\le r.\tag{5}$$

## 4. Energy change

### Fixed Fermi level

A reservoir with Fermi level $\mu$ exchanges electrons with the system. With $N_e$ electrons in the system, the grand potential is

$$\Omega(\mu)=W-\mu N_e=2\sum_n(E_n-\mu)\,\theta(\mu-E_n).\tag{6}$$

Each term is the integral of a step:

$$(E_n-\mu)\,\theta(\mu-E_n)=-\int_{-\infty}^{\mu}\theta(E-E_n)\,dE.$$

Sum over $n$, subtract the unperturbed sum and use (4):

$$\boxed{\delta\Omega(\mu)=-2\int_{-\infty}^{\mu}\delta N(E)\,dE=\frac2\pi\int_{-\infty}^{\mu}\operatorname{Im}\ln D(E+i0)\,dE.}\tag{7}$$

This is the energy change of system and reservoir together. For $\mu$ in neither spectrum, the system takes $2\,\delta N(\mu)$ electrons from the reservoir, so its own band energy changes by $\delta\Omega+2\mu\,\delta N(\mu)$.

### Fixed electron number

For occupations $0\le o_n\le2$ with sum $N_e$, and for any $\mu$,

$$W-\mu N_e=\sum_n o_n(E_n-\mu)\ge\Omega(\mu).$$

Equality holds when $\mu$ is a Fermi level of the filling, that is, when levels below $\mu$ are full and levels above it are empty.

Let $\mu_0$ and $\mu_1$ be Fermi levels of the ground states of $H_0$ and $H$ at the same $N_e$. At $\mu_0$ the relation is an equality for $H_0$ and an inequality for $H$. At $\mu_1$ the roles are reversed. Subtraction gives

$$\delta\Omega(\mu_0)\le\delta W\le\delta\Omega(\mu_1).\tag{8}$$

By (5) and (7), the two bounds differ by at most $2r|\mu_1-\mu_0|$. If the two ground states share a Fermi level $\mu$, then $\delta W=\delta\Omega(\mu)$.

### Imaginary-axis form

For real $a$,

$$\int_0^\infty\ln\left(1+\frac{a^2}{y^2}\right)dy=\pi|a|.\tag{9}$$

Proof: both sides are even in $a$ and vanish at $a=0$. For $a>0$ the derivative of the left side is $\int_0^\infty 2a\,dy/(y^2+a^2)=\pi$.

From (1),

$$\ln|D(\mu+iy)|=\frac12\sum_n\ln\frac{y^2+(E_n-\mu)^2}{y^2+(E_n^0-\mu)^2}.$$

Divide numerator and denominator by $y^2$ and apply (9):

$$\int_0^\infty\ln|D(\mu+iy)|\,dy=\frac\pi2\sum_n\left(|E_n-\mu|-|E_n^0-\mu|\right).$$

Since $2a\,\theta(-a)=a-|a|$, equation (6) reads $\Omega=\sum_n\left[(E_n-\mu)-|E_n-\mu|\right]$. With $\sum_n(E_n-E_n^0)=\operatorname{Tr}V$,

$$\boxed{\delta\Omega(\mu)=\operatorname{Tr}V-\frac2\pi\int_0^\infty\ln|D(\mu+iy)|\,dy.}\tag{10}$$

This form contains the modulus of $D$ and needs no choice of branch.

## 5. Vacancy in a tight-binding model of graphene

### Model

Take a rigid honeycomb lattice of $L\times L$ cells, $L\ge2$, with periodic boundaries and $M=2L^2$ sites. Each site carries one orbital and contributes one electron. The orbitals are orthonormal, the on-site energy is zero, and the nearest-neighbour matrix element is $-t$, with $t>0$.

Let $k_1,k_2$ be the Bloch phases along the two primitive vectors. The Bloch Hamiltonian is a $2\times2$ matrix with zero diagonal and off-diagonal elements $-tf$ and $-tf^*$, where

$$f=1+e^{ik_1}+e^{ik_2}.$$

Its levels are $\pm t|f|$, and both diagonal elements of its resolvent equal $z/(z^2-t^2|f|^2)$. Write $\langle\cdots\rangle$ for the average over the $L^2$ allowed wave vectors. The diagonal resolvent element at site $0$ is

$$g(z)=\langle0|G_0(z)|0\rangle=\left\langle\frac{z}{z^2-t^2|f|^2}\right\rangle.\tag{11}$$

Filling the lower band gives $W_0=-Mw$, where $w=t\langle|f|\rangle$ is the band binding energy per site.

### Partitioning

Make the vacancy by cutting the three bonds of site $0$. With $P=|0\rangle\langle0|$, $Q=1-P$ and $PH_0P=0$,

$$H=QH_0Q,\qquad V=-(PH_0Q+QH_0P).$$

Thus $r=2$ and $\operatorname{Tr}V=0$. The detached site is an eigenstate of $H$ with energy zero, so

$$\det(z-H)=z\,{\det}_Q(z-QH_0Q),$$

where $\det_Q$ is taken over the other $M-1$ sites. That determinant is the cofactor of the $00$ element of $z-H_0$. By Cramer's rule it equals $g(z)\det(z-H_0)$. Equation (1) becomes

$$D(z)=z\,g(z).\tag{12}$$

For $\operatorname{Im}z>0$, $g$ is a positively weighted sum of terms $1/(z-E_n^0)$, so $\arg g$ lies in $(-\pi,0)$. The sum $\arg z+\arg g$ is continuous and vanishes at infinity, so it is the phase defined by (2). For $E<0$, equation (4) gives

$$\delta N(E)=-1-\frac1\pi\arg g(E+i0),\qquad -1\le\delta N(E)\le0.$$

Below any negative energy the vacancy removes at most one state per spin.

### Formation band energy

Both $H_0$ and $H$ couple sites of opposite sublattices and have zero diagonal. Reversing the sign of the orbitals on one sublattice therefore reverses the sign of each Hamiltonian, and both spectra are symmetric about zero.

At $N_e=M$, then, $\mu=0$ is a Fermi level of both, and (8) gives $\delta W=\delta\Omega(0)$. Levels at zero contribute no energy however they are filled, so one electron may be left on the detached site.

Put $\eta=y/t$. From (11) and (12),

$$D(iy)\equiv d(\eta)=\left\langle\frac{\eta^2}{\eta^2+|f|^2}\right\rangle,\qquad 0<d<1.\tag{13}$$

By (10), the cost of detaching the site is

$$\delta W=-\frac{2t}{\pi}\int_0^\infty\ln d(\eta)\,d\eta.\tag{14}$$

The same function gives $w$, because $\int_0^\infty|f|^2\,d\eta/(\eta^2+|f|^2)=\pi|f|/2$:

$$w=\frac{2t}{\pi}\int_0^\infty\left[1-d(\eta)\right]d\eta.\tag{15}$$

Define the formation band energy by comparing the defective lattice with $M-1$ sites of perfect lattice:

$$E_f=(W_0+\delta W)-\frac{M-1}{M}W_0=\delta W-w.$$

Hence

$$\boxed{E_f=\frac{2t}{\pi}\int_0^\infty\left[d(\eta)-1-\ln d(\eta)\right]d\eta.}\tag{16}$$

**Bounds.** The integrand is positive, since $\ln d<d-1$ for $0<d<1$. Jensen's inequality gives $-\ln d\le\langle\ln(1+|f|^2/\eta^2)\rangle$, so (9) and (14) give $\delta W\le2w$. Together,

$$0<E_f\le w.\tag{17}$$

### Infinite lattice

For $\eta>0$ the average (13) tends to a Brillouin-zone integral as $L\to\infty$. Since $\langle|f|^2\rangle=3$, Jensen's inequality also gives $d\ge\eta^2/(\eta^2+3)$. The integrands of (14)–(16) are thus bounded by the integrable function $\ln(1+3/\eta^2)$ for every $L$. By dominated convergence the limit may be taken inside the integrals.

Set $k_1=v+u$ and $k_2=v-u$, with $u$ and $v$ uniform over a period. Then $f=1+2e^{iv}\cos u$ and

$$|f|^2=1+4\cos^2u+4\cos u\cos v.$$

The average of $1/(a+b\cos v)$ over $v$ is $(a^2-b^2)^{-1/2}$ for $a>|b|$. With $A=1+\eta^2$,

$$d(\eta)=\frac{2\eta^2}{\pi}\int_0^{\pi/2}\frac{du}{\sqrt{(A+4\cos^2u)^2-16\cos^2u}}.$$

Substitute $\tau=\tan u$ and write $B=A(A+4)-8$:

$$d(\eta)=\frac{2\eta^2}{\pi}\int_0^\infty\frac{d\tau}{\sqrt{A^2\tau^4+2B\tau^2+A(A+8)}}.$$

Now put $\tau=(1+8/A)^{1/4}\tan(\varphi/2)$, with $0\le\varphi<\pi$. The quartic becomes $A(A+8)\sec^4(\varphi/2)\,(1-m\sin^2\varphi)$, where

$$m=\frac12\left(1-\frac BS\right),\qquad S=A^{3/2}(A+8)^{1/2}.$$

The secant factors cancel against those in $d\tau$, leaving

$$d(\eta)=\frac{2\eta^2}{\pi\sqrt S}\,K(m),\qquad K(m)=\int_0^{\pi/2}\frac{d\varphi}{\sqrt{1-m\sin^2\varphi}}.\tag{18}$$

## 6. Numerical illustration

Take an assumed hopping energy $t$ = 3 eV. The results are those of the model of Section 5 on the infinite lattice. Quadrature of (14)–(16) with (18) gives:

| Quantity | In units of $t$ | In eV |
|---|---|---|
| Cost of detaching a site, $\delta W$ | 2.747 | 8.24 |
| Band binding energy per site, $w$ | 1.575 | 4.72 |
| Formation band energy, $E_f$ | 1.172 | 3.52 |

The $3M/2$ equivalent bonds of the perfect lattice share the energy $-Mw$, so three bonds carry $-2w$. Cutting them with the electronic state held fixed, which is first-order perturbation theory in $V$, costs $2w$ = 9.45 eV. Rearrangement of the electrons, contained in $D$ to all orders, recovers 1.21 eV of this.

The vacancy formation band energy is therefore $E_f$ = 3.52 eV, a fraction 0.744 of the first-order value $w$ that bounds it in (17).